# Antimony recoils in silicon: what changes if…?

**Lecturer:** An antimony film of thickness $d$ lies on silicon. Silicon ions of energy $E$ hit it at normal incidence and knock antimony atoms into the substrate. Your task is to predict how the antimony concentration $c(x)$ at depth $x$ below the interface responds when one condition changes: the fluence, the film thickness, the ion energy, or the exponent of the scattering law. Give the sign first, then the size.

**Student:** I need the model before I can argue with it.

**Lecturer:** Here are the premises.

- The ions travel straight and keep the energy $E$ in the part of the film that supplies recoils.
- We count primary recoils, meaning atoms struck by an ion. The fluence $Q$ is low enough to leave the film's atomic density $N$ unchanged, and implanted atoms are not struck again.
- An ion transfers energy $T$ to an antimony atom with cross-section $d\sigma = C E^{-m}T^{-1-m}\,dT$, for $0<T<T_m$ and $m>0$.
- The recoil moves in a straight line over a range $R=AT^{2m}$, with the same $A$ in film and substrate.

**Student:** In which direction does it move?

**Lecturer:** Take an elastic collision with an atom at rest. Energy and momentum conservation give the recoil momentum $2\mu v\cos\varphi$, where $\mu$ is the reduced mass, $v$ the ion speed and $\varphi$ the angle to the ion's path. Hence

$$T=T_m\cos^2\varphi,\qquad T_m=\gamma E,\qquad \gamma=\frac{4M_1M_2}{(M_1+M_2)^2}.$$

So $\cos\varphi=\sqrt{T/T_m}$. With $R_m=AT_m^{2m}$, the distance covered along the depth axis is

$$s=R\cos\varphi=R_m\left(\frac{T}{T_m}\right)^{2m+1/2}.$$

**Student:** Then getting farther than $s$ takes more than a certain energy.

**Lecturer:** Yes, more than $T(s)=T_m(s/R_m)^{2/(4m+1)}$. Integrate the cross-section from there to $T_m$:

$$\sigma(>s)=\sigma_0\left[\left(\frac{s}{R_m}\right)^{-p}-1\right],\qquad p=\frac{2m}{4m+1},\qquad \sigma_0=\frac{C E^{-m}T_m^{-m}}{m},$$

for $s\le R_m$, and zero beyond.

**Student:** That is for one atom. The film has many layers.

**Lecturer:** A recoil with advance $s$ stops at depth $x$ if it started at height $s-x$ above the interface. That height lies inside the film when $x<s<x+d$. Recoils with advance between $s$ and $s+ds$ in this interval contribute $NQ\,|d\sigma(>s)|$ to $c(x)$. Integrating over the interval gives

$$c(x)=NQ\left[\sigma(>x)-\sigma(>x+d)\right].$$

If $d\ge R_m$, the second term vanishes and $c(x)=NQ\,\sigma(>x)$. For $x\ll R_m$ this tends to $NQ\sigma_0(x/R_m)^{-p}$, which is the power law $x^{-2m/(4m+1)}$.

## The reference case

**Student:** Give me numbers to push against.

**Lecturer:** Take $E$ = 100 keV, $Q$ = 10¹⁵ cm⁻² and $d$ = 80 nm. The masses 27.98 amu and 121.76 amu give $T_m$ = 60.8 keV. The rest are assumed parameters of a model film: $m=1/2$, $N$ = 3.3 × 10²² cm⁻³, $R_m$ = 30 nm and $\sigma_0$ = 1.3 × 10⁻¹⁸ cm². Then $p=1/3$, and the concentrations are:

| Depth (nm) | $c$ (cm⁻³) |
|---|---|
| 3 | 4.95 × 10¹⁹ |
| 15 | 1.12 × 10¹⁹ |
| 27 | 1.53 × 10¹⁸ |

**Student:** I object already. From 3 to 15 nm the depth grows fivefold. With $p=1/3$ the concentration should fall by a factor of 1.71. Your table says 4.44.

**Lecturer:** You used the limiting law outside its limit. Differentiate the full expression:

$$\frac{d\ln c}{d\ln x}=-\frac{p}{1-(x/R_m)^p}.$$

The slope is steeper than $-p$ at every depth between 0 and $R_m$. For its magnitude to exceed $p$ by no more than one tenth, you need $(x/R_m)^p\le 1/11$. Here that means $x$ below 0.0225 nm, which is less than the film's mean atomic spacing $N^{-1/3}$ = 0.312 nm. For this model film we therefore keep the $-1$ in the bracket.

## Change 1: double the fluence

**Student:** Twice the ions, twice the antimony, at every depth?

**Lecturer:** Yes. Under the premises, $c$ is proportional to $Q$ and the shape does not contain $Q$. The factor is 2.

## Change 2: double the film thickness

**Student:** By the same logic, twice the film holds twice the antimony atoms, so $c$ doubles again.

**Lecturer:** Where are the added atoms?

**Student:** On top. More than 80 nm above the interface.

**Lecturer:** And how far can a recoil advance?

**Student:** At most $R_m$, 30 nm. So none of the added atoms gets across. But a thicker film also slows the ions.

**Lecturer:** That would be a second change. We hold $E$ fixed where it matters, in the last $R_m$ above the interface. With that held, $\sigma(>x+d)$ is zero before and after the doubling. The factor is 1 at every depth.

## Change 3: thin the film to less than the maximum range

**Lecturer:** Now thin the film to 6 nm, again with $E$ fixed. Which depth suffers?

**Student:** The deepest one. Deep antimony is the hardest to supply, so it disappears first.

**Lecturer:** Ask which heights feed each depth. To stop at $x$, a recoil must start no higher than $R_m-x$.

**Student:** For 27 nm that is the lowest 3.00 nm of the film. Those are still there!

**Lecturer:** So the deepest point loses nothing. At 3 nm, the supply used to reach up to 27.0 nm, and now it is cut at 6 nm. The sign there is negative. The amount removed is $NQ\,\sigma(>x+d)$, which decreases with $x$ and vanishes for $x\ge R_m-d$.

**Student:** Let me calculate the fraction that remains:

$$\frac{c_{\text{thin}}}{c}=1-\frac{[(x+d)/R_m]^{-p}-1}{(x/R_m)^{-p}-1}\qquad (x+d\le R_m).$$

I get 0.572 at 3 nm and 0.514 at 15 nm. At 27 nm the factor is 1.

## Change 4: double the ion energy

**Lecturer:** Return to the 80 nm film and double $E$.

**Student:** Harder hits, more antimony everywhere. Surely this one is safe.

**Lecturer:** Write the thick-film result in terms of energies:

$$c(x)=\frac{NQC}{m}E^{-m}\left[T(x)^{-m}-T_m^{-m}\right].$$

What does doubling $E$ do to the prefactor?

**Student:** It lowers it. A faster ion is less likely to transfer a given $T$. But the recoil energy needed to reach a given depth stays the same, doesn't it?

**Lecturer:** Look at the angle. At fixed $T$, a larger $T_m$ makes $\cos\varphi=\sqrt{T/T_m}$ smaller. The recoil leaves more sideways and needs more energy to reach the same depth. Since $R_m\propto E^{2m}$, we find $T(x)\propto E^{1/(4m+1)}$. For 3 nm, the required energy rises from 13.1 to 16.5 keV.

**Student:** Two effects downwards, then. What pushes up?

**Lecturer:** The upper limit $T_m$ rises, so the subtracted term $T_m^{-m}$ shrinks. Near the interface $T(x)^{-m}$ grows without bound, so the two downward effects win. Close to the old maximum range the old bracket goes to zero, so the raised limit wins. Predict a decrease at small depth and an increase at large depth.

**Student:** I want the sizes. With $R_m\propto E^{2m}$ and $\sigma_0\propto E^{-2m}$, doubling $E$ gives

$$\frac{c_{2E}}{c_E}=2^{-2m}\,\frac{\left(2^{-2m}x/R_m\right)^{-p}-1}{(x/R_m)^{-p}-1},$$

where $R_m$ is the old value. That makes 0.743 at 3 nm, 1.13 at 15 nm and 4.27 at 27 nm. Is the film still thick enough?

**Lecturer:** Good check. The new maximum range is 60.0 nm, which is below 80 nm, so the thick-film formula still holds. As $x\to0$ your ratio tends to $2^{-2m(2m+1)/(4m+1)}$, here $2^{-2/3}$ = 0.630. Setting the ratio to 1 gives the crossing depth

$$x_c=R_m\left[\frac{1-2^{-2m}}{1-2^{-2m(1-p)}}\right]^{-1/p},$$

or 12.2 nm.

**Student:** Fine, but the total amount must go up. You put in more energy.

**Lecturer:** Integrate the profile over depth:

$$\int_0^{R_m}c\,dx=NQ\,\sigma_0R_m\,\frac{2m}{2m+1},\qquad \sigma_0R_m=\frac{CA\gamma^m}{m}.$$

**Student:** The energy has cancelled!

**Lecturer:** It has. The total stays at 6.44 × 10¹³ cm⁻². Doubling the energy moves antimony from shallow to deep without changing the amount that crosses the interface.

## Change 5: lower the exponent

**Lecturer:** Last, let $m$ drop from $1/2$ to $1/3$, with $R_m$ kept at 30 nm. To avoid arguing about $\sigma_0$, compare the ratio $c$(3 nm)$/c$(15 nm), from which it cancels.

**Student:** A smaller $m$ weights the cross-section less towards small $T$. There are relatively fewer short recoils, so the profile gets flatter.

**Lecturer:** That is one of two effects. The advance $s\propto T^{2m+1/2}$ also changes. With a smaller exponent there, $T(x)$ drops faster towards the interface, which steepens the profile.

**Student:** They compete, so I need the derivative of $p$:

$$\frac{dp}{dm}=\frac{2}{(4m+1)^2}>0.$$

Lowering $m$ lowers $p$, here from $1/3$ to $2/7$. The flattening wins in the limiting law. Does it also win at our depths?

**Lecturer:** Use the full bracket. The ratio goes from 4.44 to 4.25, so the profile is flatter there too.

## The answers side by side

**Student:** Let me collect the factors by which $c$ changes, each measured from the reference case.

| Change | 3 nm | 15 nm | 27 nm |
|---|---|---|---|
| Fluence doubled | 2 | 2 | 2 |
| Film thickness doubled | 1 | 1 | 1 |
| Film thinned to 6 nm | 0.572 | 0.514 | 1 |
| Ion energy doubled | 0.743 | 1.13 | 4.27 |

**Lecturer:** And which question would have saved you from the wrong guesses about thickness?

**Student:** "From what height can a recoil reach this depth?"

**Lecturer:** And the one about energy?

**Student:** "How likely is the transfer, and in which direction does the recoil go?" More energy per ion raises the maximum range, but it makes each given transfer rarer and turns that recoil further from the depth axis.